# Self-trapping in the Holstein dimer is a crossover, not a phase transition

**Q:** I put one electron on two equivalent sites, with a local vibration on each. With the lattice treated classically, the electron is shared equally until the coupling passes a threshold, and then it settles on one site. Symmetry is broken at a sharp point. Surely that is a phase transition, and an abrupt one?

**A:** Let us first see what your calculation gives. With hopping $t>0$, phonon quantum $\hbar\omega$ and coupling $g$,

$$H=-t(c_1^\dagger c_2+\text{h.c.})+\hbar\omega\sum_i b_i^\dagger b_i+g\hbar\omega\sum_i n_i(b_i+b_i^\dagger).$$

I omit zero-point energy and define $E_p=g^2\hbar\omega$, $\lambda=E_p/t$. Let $\sigma_z=n_1-n_2$, let $\sigma_x$ exchange the sites, and let $b_\pm=(b_1\pm b_2)/\sqrt2$. Since $n_1+n_2=1$, we have $n_{1,2}=(1\pm\sigma_z)/2$, and the coupling becomes

$$\frac{g\hbar\omega}{\sqrt2}\left[(b_++b_+^\dagger)+\sigma_z(b_-+b_-^\dagger)\right].$$

Completing the square in the $b_+$ mode gives a constant $-E_p/2$, which I set aside. With $b=b_-$ and $Q=(b+b^\dagger)/\sqrt2$, the rest is

$$H_r=-t\sigma_x+\hbar\omega\, b^\dagger b+\sqrt{E_p\hbar\omega}\,Q\,\sigma_z .$$

Here $\hbar\omega b^\dagger b=\tfrac12\hbar\omega(P^2+Q^2-1)$. A classical lattice means dropping $P^2$ and the zero-point term. The electronic part has eigenvalues $\pm W$, so the lower surface is

$$V(Q)=\tfrac12\hbar\omega Q^2-W,\qquad W=\sqrt{t^2+E_p\hbar\omega Q^2},$$

$$V'(Q)=\hbar\omega Q\,(1-E_p/W).$$

At $Q=0$, $W=t$ and the curvature is $\hbar\omega(1-\lambda)$. For $\lambda>1$ the minima move to $W=E_p$, that is, to $Q=\pm a$ with $a^2=(E_p^2-t^2)/(E_p\hbar\omega)$. There

$$|\langle\sigma_z\rangle|=\frac{\sqrt{E_p\hbar\omega}\,a}{W}=\sqrt{1-\lambda^{-2}},\qquad \langle\sigma_x\rangle=\frac tW=\frac1\lambda,$$

$$V_{\min}=\frac{E_p^2-t^2}{2E_p}-E_p=-\frac12\left(E_p+\frac{t^2}{E_p}\right).$$

The imbalance therefore grows continuously from zero. What is abrupt is the second derivative of $V_{\min}/t$ with respect to $\lambda$: it is 0 below threshold and $-1/\lambda^3$ above, a jump to $-1$.

**Q:** Fine, a continuous transition. The singularity is still there. Why should lattice motion remove it, rather than merely shift the threshold?

**A:** Because for any $\hbar\omega>0$ the ground state is unique. Write it as two real functions $\psi_1(Q),\psi_2(Q)$, one per site. Replace each by its absolute value. The terms diagonal in site and $Q$ do not change, the kinetic energy $\tfrac12\hbar\omega\sum_i\int(\psi_i')^2dQ$ does not rise, and neither does the hopping energy $-2t\int\psi_1\psi_2\,dQ$. So the absolute values also form a ground state.

Could this non-negative state vanish somewhere, say $\psi_1(Q_*)=0$? That point would be a minimum, so $\psi_1'=0$ and $\psi_1''\ge0$. The Schrödinger equation there reads $-\tfrac12\hbar\omega\psi_1''-t\psi_2=0$. Both terms are non-positive, so $\psi_2(Q_*)=0$ too, and hence $\psi_2'(Q_*)=0$. Two second-order equations with zero starting data have only the zero solution, a contradiction. The same holds with the sites exchanged.

Every real ground state thus has no zeros, and its two components have the same sign, since otherwise taking absolute values would lower the hopping energy. Two such states cannot be orthogonal, so there is one.

The operator $\Pi=\sigma_x(-1)^{b^\dagger b}$ exchanges the sites and reverses $Q$. It commutes with $H_r$, so the unique ground state is its eigenstate, and positivity fixes the eigenvalue at $+1$. Since $\Pi\sigma_z\Pi=-\sigma_z$, we get $\langle\sigma_z\rangle=0$ at every finite coupling.

**Q:** A symmetric state could still have a kink in its energy.

**A:** A kink is excluded as well. The spectrum is discrete and the lowest level is simple, so a gap separates it from the next. The coupling is small relative to $b^\dagger b$: $\|(b+b^\dagger)\psi\|\le2\|\sqrt{b^\dagger b+1}\,\psi\|$, and because $n\le\eta^2n^2+1/(4\eta^2)$, this is bounded by an arbitrarily small multiple of $\|b^\dagger b\,\psi\|$ plus a constant times $\|\psi\|$. The Kato–Rellich theorem then makes the energy analytic in $g$, and so in $\lambda>0$.

Take $t=0.15$ eV and $\hbar\omega=0.08$ eV, both held fixed while $\lambda$ varies:

| $\lambda$ | classical $\langle\sigma_x\rangle$ | quantum $\langle\sigma_x\rangle$ | lowest gap (meV) |
|---|---|---|---|
| 0.5 | 1.000 | 0.952 | 59.6 |
| 1.0 | 1.000 | 0.884 | 41.4 |
| 1.5 | 0.667 | 0.785 | 25.5 |
| 2.0 | 0.500 | 0.648 | 13.3 |
| 4.0 | 0.250 | 0.273 | 0.333 |

A degree-30 polynomial interpolating $E/t$ over $0.5\le\lambda\le1.5$ errs by at most about $2\times10^{-14}$ for the quantum energy at the sampled points, but by $5\times10^{-5}$ for the classical one, whose second derivative jumps inside the interval.

**Q:** At $\lambda=4$ the gap is tiny. Is that the tunnelling between my two trapped states?

**A:** Yes. The even and odd combinations of the two polarons differ by a splitting $\Delta$, which has two simple limits.

If $t\ll\hbar\omega$, start from $t=0$. The oscillator is then displaced to $\mp g/\sqrt2$ in amplitude, depending on the site. The overlap of the two displaced ground states is $\exp[-\tfrac12(\sqrt2g)^2]=e^{-g^2}$. Hopping connects them with matrix element $-te^{-g^2}$, so

$$\Delta=2t\,e^{-g^2}.$$

In the opposite, adiabatic limit the electron follows $V(Q)$. Let $\psi$ be the normalized state of the right-hand well, with energy $E_0$, and $\psi_{e,o}=[\psi(Q)\pm\psi(-Q)]/\sqrt2$. Multiply the equation for $\psi$ by $\psi_e$ and that for $\psi_e$ by $\psi$, subtract, and integrate over $Q>0$:

$$\tfrac12\hbar\omega\,[\psi_e\psi'-\psi\psi_e']_{Q=0}=(E_0-E_e)\int_0^\infty\psi\psi_e\,dQ .$$

Here $\psi_e(0)=\sqrt2\psi(0)$, $\psi_e'(0)=0$, and the integral is nearly $1/\sqrt2$. Hence $E_0-E_e=\hbar\omega\psi(0)\psi'(0)$. For the odd state, $\psi_o(0)=0$ and $\psi_o'(0)=\sqrt2\psi'(0)$ give $E_o-E_0$ the same value, so $\Delta=2\hbar\omega\,\psi(0)\psi'(0)$.

**Q:** So you need the tail of $\psi$ at the barrier top.

**A:** Yes. Since $E_p\hbar\omega Q^2=W^2-t^2$, we have $V-V_{\min}=(W-E_p)^2/(2E_p)$. Define

$$k=\sqrt{\frac{2(V-V_{\min})}{\hbar\omega}}=\frac{E_p-W}{\sqrt{E_p\hbar\omega}},\qquad \tau=\sqrt{1-\lambda^{-2}} .$$

At the minimum $W'=\hbar\omega a$, so $V''=\hbar\omega a\,E_pW'/W^2=\hbar\omega\tau^2$. The well quantum is therefore $\hbar\omega\tau$ and the ground state obeys $\psi''=(k^2-\tau)\psi$. Put $\psi'/\psi=k+u$ with $u$ small. Dropping $u'$ and $u^2$ leaves $k'+2ku=-\tau$, or $u=-(k'+\tau)/(2k)$.

Near $a$, $k\simeq\tau(a-Q)$, and $\psi$ must join the Gaussian $(\tau/\pi)^{1/4}e^{-\tau(a-Q)^2/2}$. Integrating $k+u$ from 0 to the joining point gives

$$\psi(0)^2=\sqrt{\frac\tau\pi}\,\frac{\tau a}{k(0)}\,e^{A-S},\qquad S=2\int_0^a k\,dQ,$$

$$A=\int_0^a\left[\frac\tau k-\frac1{a-Q}\right]dQ .$$

The factor $\tau a/k(0)$ is the exponential of $\int_0^a[k'/k+1/(a-Q)]\,dQ$. With $\psi'(0)\simeq k(0)\psi(0)$, $k(0)$ cancels:

$$\Delta=2\hbar\omega\,\tau^{3/2}a\,\pi^{-1/2}e^{A-S}.$$

Now set $\sqrt{E_p\hbar\omega}\,Q=t\sinh v$, so $W=t\cosh v$, and let $\cosh\theta=\lambda$, $\sinh\theta=\lambda\tau$. Then

$$S=\frac{2t}{\hbar\omega}\int_0^\theta\left(\cosh v-\frac{\cosh^2v}{\lambda}\right)dv=\frac t{\hbar\omega}\left(\lambda\tau-\frac\theta\lambda\right).$$

For $A$, $dQ/k=\cosh v\,dv/(\lambda-\cosh v)$, whose integral from 0 is

$$-v+\frac1\tau\ln\frac{\sinh[(\theta+v)/2]}{\sinh[(\theta-v)/2]},$$

as differentiation confirms. Let $\delta=\theta-v\to0$. The logarithm tends to $\ln(2\lambda\tau/\delta)$, while $a-Q\simeq a\delta/\tau$ makes the subtracted term $\ln(\tau/\delta)$. Thus $A=\ln(2\lambda)-\theta\tau$. Inserting $a=\tau\sqrt{\lambda t/\hbar\omega}$,

$$\Delta=4\hbar\omega\,\lambda^{3/2}\tau^{5/2}\sqrt{\frac{t}{\pi\hbar\omega}}\;e^{-\theta\tau-S}.$$

This needs $S\gg1$. The electron must also adjust while the lattice crosses $Q=0$. At large $\lambda$ the energy slope is $\sqrt{E_p\hbar\omega}$ and the scale of $\hbar\dot Q$ is $\hbar\omega k(0)\simeq\sqrt{E_p\hbar\omega}$, so their product must be small against $t^2$: $t/(\lambda\hbar\omega)\gg1$.

At $\lambda=1.5$ and $t/\hbar\omega=10,20,40$, diagonalization gives $\Delta/\hbar\omega=2.19\times10^{-2}$, $2.94\times10^{-4}$ and $3.14\times10^{-8}$. The formula is high by 20%, 7.5% and 3.5% of these values.

**Q:** If $\Delta$ never vanishes, in what sense does the classical answer emerge?

**A:** As a limit. A coherent state at $Q=a$ with the matching electronic state has energy $V_{\min}$, and dropping the positive term $P^2$ gives a lower bound:

$$V_{\min}-\tfrac12\hbar\omega\le E_0\le V_{\min}.$$

So $E_0/t$ tends to the singular classical curve when $\hbar\omega/t\to0$ at fixed $\lambda$. In that limit, and for this model, your transition is real. To find its rounding, expand near $\lambda=1$:

$$V=-t+\tfrac12\hbar\omega(1-\lambda)Q^2+\frac{\lambda^2(\hbar\omega)^2}{8t}Q^4+\dots$$

Set $Q=(t/\hbar\omega)^{1/6}y$ and $\lambda=1+x(\hbar\omega/t)^{2/3}$. With $p$ conjugate to $y$, the kinetic, quadratic and quartic terms all acquire the factor $\hbar\omega(\hbar\omega/t)^{1/3}$, multiplying, to leading order,

$$\tfrac12p^2-\tfrac12xy^2+\tfrac18y^4 .$$

This oscillator is smooth in $x$, so the crossover width in $\lambda$ scales as $(\hbar\omega/t)^{2/3}$. At $\hbar\omega/t=10^{-4}$ and $x=0$, the dimer gives a scaled $\langle Q^2\rangle$ of 0.5753, against $\langle y^2\rangle=0.5747$. For the values in the table the scale is 0.66, too large for a narrow critical region.

**Q:** Then why would I ever find the electron on one side?

**A:** One reason is bias. Add $-\tfrac12\varepsilon\sigma_z$, with $\varepsilon$ small against the distance to higher levels. In the doublet $\sigma_z$ has only off-diagonal elements, of size $s$, so the lower energy is $-\tfrac12\sqrt{\Delta^2+s^2\varepsilon^2}$. Since $\langle\sigma_z\rangle=-2\,dE/d\varepsilon$,

$$\langle\sigma_z\rangle=\frac{s^2\varepsilon}{\sqrt{\Delta^2+s^2\varepsilon^2}} .$$

At $\lambda=1.5$ and fixed $\varepsilon=10^{-4}t$, the imbalance is 0.02, 0.71 and 0.73 for $t/\hbar\omega=10,20,40$; the classical value is 0.75. An exponentially small $\Delta$ lets a minute bias select a side.

The other reason is time. At strong coupling, an electron prepared on one site with the lattice already relaxed around it is mainly a sum of the even and odd states, and their relative phase reverses after $h/(2\Delta)$. Observed for much less than that, it looks trapped.

**Q:** Does any of this survive in an actual oxide film?

**A:** Take two neighbouring tungsten sites in amorphous WO$_3$, an electrochromic film, with rough values $t=0.15$ eV, $\hbar\omega=0.08$ eV, $E_p=0.60$ eV and spacing 0.38 nm. Then $\lambda=0.60/0.15=4$ and $g^2=0.60/0.08=7.5$. The classical imbalance is 0.97 and the barrier is

$$V(0)-V_{\min}=\frac{(E_p-t)^2}{2E_p}=\frac{(0.45)^2}{1.20}\ \text{eV}=0.169\ \text{eV}.$$

The isolated quantum dimer has zero imbalance and $\Delta=0.33$ meV. The adiabatic formula gives 0.46 meV and the small-hopping formula 0.17 meV; with $t/(\lambda\hbar\omega)=0.47$ and $t/\hbar\omega=1.9$, neither limit applies. The half period is 6.2 ps. A prepared electron with its relaxed lattice goes from imbalance 1 to $-0.91$ in that time.

One assumption that a real film breaks is the equivalence of the sites. An assumed disorder of 50 meV moves the model's ground-state imbalance from 0 to 0.96. Even 1 V across 300 nm gives a 1.3 meV bias and a ground-state imbalance of 0.92. These are zero-temperature values. At 300 K the thermal averages for the pair are about 0.70 for the disorder and only 0.02 for the applied voltage, so such a small bias no longer selects a side. In the unbiased pair at 300 K, $kT=26$ meV populates both doublet states almost equally, and the well frequency times the Boltzmann factor of the barrier gives about $3\times10^{10}$ hops per second, a rough classical estimate that ignores recrossing and also tunnelling, although the well quantum $\hbar\omega\tau=77.5$ meV is three times $kT$. It may therefore be wrong by an order of magnitude. One additional 20 meV mode with 50 meV polaron energy would cut $\Delta$ tenfold at zero temperature.

Two other simplifications need a check. With an oxygen mass the relative coordinate shifts by about 15 pm, which corresponds to $a=2.65$. The symmetric mode, set aside earlier, shifts by $g=2.74$ in the same units. The vibration on the occupied site therefore shifts by $(a+g)/\sqrt2=3.8$ units, or about 22 pm. This is 11% of half the site spacing, which is not small: if a single bond takes up the whole shift, anharmonic terms can change its elastic energy by tens of per cent. The harmonic lattice is only a first approximation here. On a classical $9\times9$ sheet with four neighbours per site, the trapped state lies at $-0.68$ eV, below the band bottom at $-0.60$ eV. That margin is only one phonon quantum, however, and lattice motion also lowers the spread-out state: second-order perturbation theory in the coupling gives about 0.10 eV, which brings it to about $-0.70$ eV, while the same correction lowers the trapped state by less than 0.01 eV. The classical sheet therefore does not show that trapping survives among equivalent sites. With six equal neighbours the band bottom would be $-6t=-0.90$ eV, well below a trapped state at roughly $-E_p-6t^2/(2E_p)=-0.71$ eV, which could then be at most metastable. Whether the dimer's trapping carries over to a film thus depends on the number of neighbours, on $E_p/t$ and on disorder.

Localization in such a film is thus compatible with the symmetric ground state of the ideal pair: strong enough disorder can select the site, and a trapped electron stays there for times short compared with its transfer time, which the estimates above put at picoseconds to tens of picoseconds for an isolated pair of equivalent sites. Neither requires a phase transition of the dimer. The remaining values are in the numerical output.

## Calculated quantities

```
inputs: t = 0.15 eV, phonon quantum = 0.08 eV, Ep = 0.60 eV
lam = Ep/t = 4.00, g^2 = 7.50, t/(lam w) = 0.469
classical minima at Q = +-2.652, barrier = 0.1687 eV
classical |imbalance| = 0.9682
well quantum hbar*Omega = 0.0775 eV
classical energy incl. -Ep/2 = -0.6187 eV
quantum energy incl. -Ep/2, no zero point = -0.6204 eV
quantum ground |imbalance| below 1e-8: True
smallest wavefunction value on grid |Q|<=6: 1.19e-04
splitting, diagonalization = 0.3327 meV
splitting, adiabatic formula = 0.4568 meV, action = 6.295
splitting, 2t exp(-g^2) = 0.1659 meV
doublet matrix element s = 0.9586
half period h/(2 splitting) = 6.21 ps
prepared state: doublet weight = 0.9740, later imbalance = -0.9068
bias = splitting: imbalance 0.6634, doublet formula 0.6634
scan at fixed t and w: lam, classical |sz|, classical sx, quantum sx, gap/meV
  0.5  0.0000  1.0000  0.9518  59.636
  0.8  0.0000  1.0000  0.9143  48.414
  1.0  0.0000  1.0000  0.8842  41.350
  1.2  0.5528  0.8333  0.8492  34.666
  1.5  0.7454  0.6667  0.7853  25.507
  2.0  0.8660  0.5000  0.6484  13.342
  4.0  0.9682  0.2500  0.2732  0.333
degree-30 interpolation error of E/t, lam 0.5-1.5: quantum 2.4e-14
  same for the classical energy: 5.0e-05
small-hopping check, t/w = 0.001, g^2 = 2: exact/formula = 1.000000
lam = 1.5: t/w, action, gap/w exact, gap/w formula, imbalance at bias 1e-4 t
  10  4.764  2.1873e-02  2.6178e-02  0.0215
  20  9.528  2.9362e-04  3.1578e-04  0.7075
  40  19.057  3.1407e-08  3.2493e-08  0.7346
  classical imbalance at lam = 1.5: 0.7454
w/t = 1e-4: x, scaled <Q^2> of dimer, <y^2> of quartic oscillator
  -1  0.4001  0.3997
  0  0.5753  0.5747
  2  3.2485  3.2544
example's crossover scale (w/t)^(2/3) = 0.658
kT at 300 K = 25.85 meV, odd-state share of doublet = 0.4968
classical over-barrier rate at 300 K = 2.74e+10 1/s
site disorder 50 meV: imbalance = 0.9633
1 V over 300 nm, spacing 0.38 nm: bias 1.267 meV, imbalance 0.9247
slow mode 20 meV with Ep 50 meV: splitting 0.0334 meV, factor 0.1005
distortion, oxygen mass: 15.2 pm, 8.0 % of half the spacing
classical sheet: trapped -0.6798 eV, band bottom -0.6000 eV, central charge 0.9198
```
